# How Far One Interface Electron Shifts a Small Transistor's Threshold: test program

```python
"""Threshold shift from one electron trapped at the interface of a small MOSFET.

Result under test: shift = e / C, with C = eps_ox * AREA / T_OX, for a charge
smeared over the gate area. The shift is the extra gate voltage that restores
the same mobile charge in the silicon.
Internal units: nm, V, elementary charges. Permittivity is in e/(V nm).
T_OX: equivalent oxide thickness; AREA: gate area; VT: thermal voltage;
NA: acceptor density; NI: intrinsic density; sheet: charge per area.
The program also sizes point-charge, source/drain and tunnelling effects.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded, expm
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve

LENGTH = 20.0
WIDTH = 20.0
AREA = LENGTH * WIDTH
T_OX = 1.0
TEMPERATURE = 300.0
VT = sc.k * TEMPERATURE / sc.e
EPS0 = sc.epsilon_0 / sc.e * 1e-9
K_OX, K_SI = 3.9, 11.7
EPS_OX, EPS_SI = K_OX * EPS0, K_SI * EPS0
NA = 3e18 * 1e-21
NI = 1e10 * 1e-21

# The estimate itself, in SI units
cap_area_si = K_OX * sc.epsilon_0 / (T_OX * 1e-9)
cap_gate_si = cap_area_si * AREA * 1e-18
shift = sc.e / cap_gate_si


def stencil(h, depth):
    """Finite-volume operator across oxide and silicon, interior nodes only."""
    n_ox = round(T_OX / h)
    n_all = round((T_OX + depth) / h)
    face = np.where(np.arange(n_all) < n_ox, EPS_OX, EPS_SI)
    diagonal = (face[:-1] + face[1:]) / h
    off = -face[1:-1] / h
    node_eps = (face[:-1] + face[1:]) / 2
    return diagonal, off, node_eps, n_ox - 1


def tridiagonal_solve(diagonal, off, rhs):
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = off
    bands[1] = diagonal
    bands[2, :-1] = off
    return solve_banded((1, 1), bands, rhs)


# Nonlinear Poisson equation: metal gate, oxide, doped silicon
H1 = 0.05
D1, O1, EPS_NODE1, SURF1 = stencil(H1, 60.0)
VOLUME = np.zeros(len(D1))
VOLUME[SURF1] = H1 / 2
VOLUME[SURF1 + 1:] = H1


def device(vg, sheet=0.0, node=SURF1):
    """Return mobile electrons per nm^2 and the surface potential."""
    phi = np.zeros(len(D1))
    source = np.zeros(len(D1))
    source[0] += EPS_OX / H1 * vg
    source[node] += sheet
    for _ in range(400):
        holes = NA * np.exp(-phi / VT)
        electrons = NI**2 / NA * np.exp(phi / VT)
        residual = D1 * phi - source - VOLUME * (holes - electrons - NA)
        residual[:-1] += O1 * phi[1:]
        residual[1:] += O1 * phi[:-1]
        jac = D1 + VOLUME * (holes + electrons) / VT
        step = tridiagonal_solve(jac, O1, -residual)
        largest = np.max(np.abs(step))
        phi = phi + step * min(1.0, 0.05 / max(largest, 1e-30))
        if largest < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    mobile = np.sum(VOLUME * NI**2 / NA * np.exp(phi / VT))
    return mobile, phi[SURF1]


def gate_voltage(target, sheet=0.0, node=SURF1):
    return brentq(lambda v: np.log(device(v, sheet, node)[0] / target),
                  0.6, 2.0, xtol=1e-10)


SHEET = -1.0 / AREA
N_LOW, N_HIGH = 1e10 * 1e-14, 1e12 * 1e-14
v_low = gate_voltage(N_LOW)
shift_low = gate_voltage(N_LOW, SHEET) - v_low
shift_high = gate_voltage(N_HIGH, SHEET) - gate_voltage(N_HIGH)
middle_node = round(0.5 * T_OX / H1) - 1
shift_middle = gate_voltage(N_LOW, SHEET, middle_node) - v_low
assert abs(shift_low / shift - 1) < 1e-4
assert abs(shift_high / shift - 1) < 1e-4
assert abs(shift_middle / shift - 0.5) < 1e-4

# Change at fixed gate voltage, and the subthreshold slope factor
mobile0, surface0 = device(v_low)
mobile1, surface1 = device(v_low, SHEET)
surface_drop = surface0 - surface1
current_drop = 1 - mobile1 / mobile0
dv = 1e-3
slope_factor = 2 * dv / VT / np.log(device(v_low + dv)[0]
                                    / device(v_low - dv)[0])
drop_formula = 1 - np.exp(-shift / (slope_factor * VT))
assert abs(drop_formula / current_drop - 1) < 0.02
assert surface_drop < shift
oxide_field = (v_low - surface0) / T_OX * 10

# Source and drain as grounded side walls: two-dimensional Poisson equation
h2 = 0.25
d2, o2, eps2, surf2 = stencil(h2, 20.0)
nx, nz = round(LENGTH / h2) - 1, len(d2)
vertical = diags([o2, d2, o2], [-1, 0, 1])
lateral = diags([-np.ones(nx - 1), 2 * np.ones(nx), -np.ones(nx - 1)],
                [-1, 0, 1]) / h2**2
operator = (kron(identity(nx), vertical)
            + kron(lateral, diags(eps2 * h2))).tocsc()
gate_source = np.zeros((nx, nz))
gate_source[:, 0] = EPS_OX / h2
trap_source = np.zeros((nx, nz))
trap_source[:, surf2] = 1.0 / AREA
mid_gate = spsolve(operator, gate_source.ravel()).reshape(nx, nz)[nx // 2, surf2]
mid_trap = spsolve(operator, trap_source.ravel()).reshape(nx, nz)[nx // 2, surf2]
shift_walls = mid_trap / mid_gate
assert mid_gate < 0.95
assert abs(shift_walls / shift - 1) < 0.02


# Point charge: lateral Fourier component of its potential in the silicon
def kernel(k, z):
    return np.exp(-k * z) / (k * (EPS_OX / np.tanh(k * T_OX) + EPS_SI))


for k_test in (0.3, 1.0):
    unit = np.zeros(len(D1))
    unit[SURF1] = 1.0
    numeric = tridiagonal_solve(D1 + k_test**2 * EPS_NODE1 * H1, O1, unit)
    value = numeric[SURF1 + round(1.0 / H1)]
    assert abs(value / kernel(k_test, 1.0) - 1) < 2e-3

CURRENT_DEPTH = 1.0


def point_potential(cells, y_trap):
    """Repulsive energy (eV) of one electron at mid-length; closed sides."""
    centres = (np.arange(cells) + 0.5) * LENGTH / cells
    order = np.arange(60)
    k = np.pi * order / LENGTH
    k_total = np.hypot(k[:, None], k[None, :])
    k_total[0, 0] = 1.0
    component = kernel(k_total, CURRENT_DEPTH)
    component[0, 0] = T_OX / EPS_OX
    weight = np.where(order == 0, 1.0, 2.0)
    wx = weight * np.cos(k * LENGTH / 2)
    wy = weight * np.cos(k * y_trap)
    modes = np.cos(np.outer(centres, k))
    return modes @ (wx[:, None] * wy[None, :] * component) @ modes.T / AREA


def conductance(energy):
    """Resistor network between source (first row) and drain (last row)."""
    cells = energy.shape[0]
    local = np.exp(-energy / VT).ravel()
    index = np.arange(cells**2).reshape(cells, cells)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    link = 2 * local[a] * local[b] / (local[a] + local[b])
    size = cells**2
    total = np.bincount(a, link, size) + np.bincount(b, link, size)
    total[index[0]] += 2 * local[index[0]]
    total[index[-1]] += 2 * local[index[-1]]
    half = coo_matrix((link, (a, b)), shape=(size, size))
    matrix = (diags(total) - half - half.T).tocsc()
    rhs = np.zeros(size)
    rhs[index[0]] = 2 * local[index[0]]
    volts = spsolve(matrix, rhs)
    return np.sum(2 * local[index[0]] * (1 - volts[index[0]]))


def network_shift(background, trap):
    return VT * np.log(conductance(background) / conductance(background + trap))


CELLS = 80
VALLEY = 0.1
flat = np.zeros((CELLS, CELLS))
y_cells = (np.arange(CELLS) + 0.5) * WIDTH / CELLS
valley = flat + VALLEY * np.cos(np.pi * y_cells / WIDTH)[None, :]**2
trap_mid = point_potential(CELLS, WIDTH / 2)
trap_edge = point_potential(CELLS, 0.0)
weak = 1e-3
shift_weak = network_shift(flat, weak * trap_mid) / weak
shift_flat = network_shift(flat, trap_mid)
shift_coarse = network_shift(np.zeros((40, 40)), point_potential(40, WIDTH / 2))
shift_on_path = network_shift(valley, trap_mid)
shift_off_path = network_shift(valley, trap_edge)
assert abs(shift_weak / shift - 1) < 0.01
assert abs(shift_flat - shift_coarse) < 0.3e-3
assert shift_flat < shift
assert shift_off_path < shift < shift_on_path

# Tunnelling from the trap to the gate: layers are (thickness, barrier, mass)
WAVE = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9
OXIDE_BARRIER, OXIDE_MASS = 3.1, 0.4
HIGHK_BARRIER, HIGHK_MASS, K_HIGH = 1.5, 0.15, 20.0
ATTEMPT_RATE = 1e13
thick_high = 0.5 * T_OX * K_HIGH / K_OX
plain = [(T_OX, OXIDE_BARRIER, OXIDE_MASS)]
stack = [(0.5 * T_OX, OXIDE_BARRIER, OXIDE_MASS),
         (thick_high, HIGHK_BARRIER, HIGHK_MASS)]


def decay_estimate(layers):
    return np.exp(-2 * sum(d * WAVE * np.sqrt(m * u) for d, u, m in layers))


def wave_transmission(layers):
    """Schroedinger solution with free waves of 1 eV on both sides."""
    state = np.array([1.0, 1j * WAVE])
    for d, u, m in reversed(layers):
        state = expm(-d * np.array([[0.0, m], [WAVE**2 * u, 0.0]])) @ state
    incoming = (state[0] + state[1] / (1j * WAVE)) / 2
    return 1 / abs(incoming)**2


for layers in (plain, stack):
    assert abs(np.log10(wave_transmission(layers) / decay_estimate(layers))) < 1
escape_plain = 1 / (ATTEMPT_RATE * decay_estimate(plain))
escape_stack = 1 / (ATTEMPT_RATE * decay_estimate(stack))
assert escape_stack > escape_plain

print(f"Gate length, width: {LENGTH:.0f}, {WIDTH:.0f} nm")
print(f"Gate area: {AREA:.0f} nm^2")
print(f"Equivalent oxide thickness: {T_OX:.1f} nm")
print(f"Relative permittivity, SiO2 and Si: {K_OX}, {K_SI}")
print(f"Vacuum permittivity: {sc.epsilon_0:.4e} F/m")
print(f"Elementary charge: {sc.e:.4e} C")
print(f"Temperature: {TEMPERATURE:.0f} K; thermal voltage: {VT*1e3:.2f} mV")
print(f"Oxide capacitance per area: {cap_area_si*100:.3f} uF/cm2")
print(f"Gate capacitance: {cap_gate_si*1e18:.2f} aF")
print(f"THRESHOLD SHIFT e/C: {shift*1e3:.2f} mV = {shift:.5f} V")
print(f"One electron per gate as a density: {1e14/AREA:.2e} cm^-2")
print(f"Change of shift per 0.1 nm of oxide: {shift*0.1/T_OX*1e3:.2f} mV")
print("-- Nonlinear Poisson solution, smeared charge --")
print(f"Doping: {NA*1e21:.1e} cm^-3; intrinsic density: {NI*1e21:.1e} cm^-3")
print(f"Low, high criterion: {N_LOW*1e14:.0e}, {N_HIGH*1e14:.0e} cm^-2")
print(f"Gate voltage from flat band, low criterion: {v_low:.3f} V")
print(f"Shift, low criterion: {shift_low*1e3:.3f} mV")
print(f"Shift, high criterion: {shift_high*1e3:.3f} mV")
print(f"Shift, charge at mid-oxide: {shift_middle*1e3:.3f} mV")
print(f"Surface potential drop at fixed gate: {surface_drop*1e3:.2f} mV")
print(f"Subthreshold slope factor m: {slope_factor:.3f}")
print(f"Mobile charge lost at fixed gate, solved: {100*current_drop:.1f} %")
print(f"Mobile charge lost, from shift and m: {100*drop_formula:.1f} %")
print(f"Oxide field, low criterion: {oxide_field:.2f} MV/cm")
print("-- Grounded source and drain walls, smeared charge --")
print(f"Mid-channel potential per volt of gate: {mid_gate:.3f} V/V")
print(f"Mid-channel potential from electron: {mid_trap*1e3:.2f} mV")
print(f"Equivalent gate shift: {shift_walls*1e3:.2f} mV")
print("-- Point electron, resistor network --")
print(f"Depth of current: {CURRENT_DEPTH:.1f} nm; valley: {VALLEY*1e3:.0f} mV")
print(f"Largest cell-centre energy at that depth: {trap_mid.max()*1e3:.0f} meV")
print(f"Weak-charge limit, scaled to one electron: {shift_weak*1e3:.2f} mV")
print(f"Shift, uniform channel: {shift_flat*1e3:.1f} mV")
print(f"Same on grid twice as coarse: {shift_coarse*1e3:.1f} mV")
print(f"Shift, electron on the current path: {shift_on_path*1e3:.1f} mV")
print(f"Shift, electron at the channel edge: {shift_off_path*1e3:.1f} mV")
print("-- Tunnelling to the gate, rough parameters --")
print(f"SiO2 barrier, mass: {OXIDE_BARRIER} eV, {OXIDE_MASS} m0")
print(f"High-k barrier, mass: {HIGHK_BARRIER} eV, {HIGHK_MASS} m0")
print(f"High-k permittivity: {K_HIGH:.0f}; attempt rate: {ATTEMPT_RATE:.0e} 1/s")
print(f"Stack: {0.5*T_OX:.1f} nm SiO2 + {thick_high:.2f} nm high-k")
print(f"Decay factor, SiO2: {decay_estimate(plain):.1e}")
print(f"Decay factor, stack: {decay_estimate(stack):.1e}")
print(f"Escape time, SiO2: {escape_plain:.0e} s")
print(f"Escape time, stack: {escape_stack:.0e} s")
print("ALL CHECKS PASSED")
```

Output:

```
Gate length, width: 20, 20 nm
Gate area: 400 nm^2
Equivalent oxide thickness: 1.0 nm
Relative permittivity, SiO2 and Si: 3.9, 11.7
Vacuum permittivity: 8.8542e-12 F/m
Elementary charge: 1.6022e-19 C
Temperature: 300 K; thermal voltage: 25.85 mV
Oxide capacitance per area: 3.453 uF/cm2
Gate capacitance: 13.81 aF
THRESHOLD SHIFT e/C: 11.60 mV = 0.01160 V
One electron per gate as a density: 2.50e+11 cm^-2
Change of shift per 0.1 nm of oxide: 1.16 mV
-- Nonlinear Poisson solution, smeared charge --
Doping: 3.0e+18 cm^-3; intrinsic density: 1.0e+10 cm^-3
Low, high criterion: 1e+10, 1e+12 cm^-2
Gate voltage from flat band, low criterion: 1.233 V
Shift, low criterion: 11.599 mV
Shift, high criterion: 11.599 mV
Shift, charge at mid-oxide: 5.800 mV
Surface potential drop at fixed gate: 9.96 mV
Subthreshold slope factor m: 1.185
Mobile charge lost at fixed gate, solved: 31.6 %
Mobile charge lost, from shift and m: 31.5 %
Oxide field, low criterion: 2.79 MV/cm
-- Grounded source and drain walls, smeared charge --
Mid-channel potential per volt of gate: 0.735 V/V
Mid-channel potential from electron: 8.54 mV
Equivalent gate shift: 11.61 mV
-- Point electron, resistor network --
Depth of current: 1.0 nm; valley: 100 mV
Largest cell-centre energy at that depth: 139 meV
Weak-charge limit, scaled to one electron: 11.60 mV
Shift, uniform channel: 11.0 mV
Same on grid twice as coarse: 11.0 mV
Shift, electron on the current path: 20.4 mV
Shift, electron at the channel edge: 6.4 mV
-- Tunnelling to the gate, rough parameters --
SiO2 barrier, mass: 3.1 eV, 0.4 m0
High-k barrier, mass: 1.5 eV, 0.15 m0
High-k permittivity: 20; attempt rate: 1e+13 1/s
Stack: 0.5 nm SiO2 + 2.56 nm high-k
Decay factor, SiO2: 1.1e-05
Decay factor, stack: 1.3e-08
Escape time, SiO2: 9e-09 s
Escape time, stack: 8e-06 s
ALL CHECKS PASSED
```
